**Split interstitial: capture spheres against Wigner-Seitz occupancy**

The program shows when one dumbbell is reported as two interstitials and one vacancy by capture spheres, but as one excess atom by Wigner-Seitz (WS) occupancy. The symbols are `a` for the lattice constant, `r_c` for the capture radius, `s` for the distance of a dumbbell atom from its site, `k` for the number of occupied WS cells with empty spheres, and `m` for the surplus atoms in multiply occupied spheres. It asserts the identities `V_sphere = V_ws + k` and `I_sphere = I_ws + k - m` on disordered crystals, and tests the uncovered volume, the reach of the WS cell and the potential's forces. For a [001] dumbbell relaxed with a truncated Sutton-Chen model of copper, `s` is 0.110 nm and `r_c` is 0.072 nm, and the two reports are (2, 1) and (1, 0). The same reports are asserted in a 500-site cell. Ideal dumbbells with an atom inside the sphere, or with both atoms beyond the WS cell, give other pairs of reports, including a missed defect when both atoms lie in one sphere. Sampled harmonic crystals at 1200 K show false sphere pairs at the predicted rate for `r_c = 0.10 a`, and no WS defects.

## Program and output

```python
"""
Result under test: a split interstitial (two atoms sharing one lattice site)
is reported as 2 interstitials + 1 vacancy by capture spheres, but as one
excess atom by Wigner-Seitz (WS) occupancy, when both atoms are outside the
sphere of radius r_c yet inside the WS cell of the shared site.
General identities for disjoint spheres:
    V_sphere = V_ws + k,       I_sphere = I_ws + k - m
k = occupied WS cells whose sphere is empty; m = surplus atoms in spheres.
a = fcc lattice constant; s = distance of a dumbbell atom from its site.
Lengths are in nm and energies in eV. Model: Sutton-Chen copper, with both
pair sums smoothly truncated.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import minimize, minimize_scalar
from scipy.stats import chi2

rng = np.random.default_rng(12)
SC_LENGTH, SC_ENERGY, SC_C = 0.361, 0.012382, 39.432
R_ON, R_CUT = 0.58, 0.70


def fcc(cells, a):
    basis = np.array([[0, 0, 0], [1, 1, 0], [1, 0, 1], [0, 1, 1]])
    corners = 2 * np.indices((cells,) * 3).reshape(3, -1).T
    half_steps = (corners[:, None] + basis[None]).reshape(-1, 3)
    return half_steps, half_steps * a / 2


def energy_gradient(positions, box):
    d = positions[:, None] - positions[None]
    d -= box * np.round(d / box)
    r2 = np.einsum('ijk,ijk->ij', d, d)
    np.fill_diagonal(r2, 1e6)
    r = np.sqrt(r2)
    t = np.clip((r - R_ON) / (R_CUT - R_ON), 0, 1)
    taper = 1 - t * t * t * (10 - 15 * t + 6 * t * t)
    dtaper = -30 * t * t * (1 - t) ** 2 / (R_CUT - R_ON)
    q = SC_LENGTH / r
    q = q * q * q
    attract, repel = q * q, q * q * q
    root = np.sqrt((attract * taper).sum(1))
    energy = 0.5 * (repel * taper).sum() - SC_C * root.sum()
    slope = repel * (dtaper - 9 * taper / r)
    inverse = 0.5 / root
    slope -= (SC_C * (inverse[:, None] + inverse[None])
              * attract * (dtaper - 6 * taper / r))
    gradient = np.einsum('ij,ijk->ik', slope / r, d)
    return SC_ENERGY * energy, SC_ENERGY * gradient


def relax(start, box):
    scale = 0.005  # keeps the first trial move of the minimiser short

    def objective(y):
        e, g = energy_gradient(start + scale * y.reshape(-1, 3), box)
        return e, scale * g.ravel()
    result = minimize(objective, np.zeros(start.size), jac=True,
                      method='L-BFGS-B',
                      options=dict(maxiter=400, gtol=5e-5, ftol=1e-14))
    final = start + scale * result.x.reshape(-1, 3)
    energy, gradient = energy_gradient(final, box)
    assert np.abs(gradient).max() < 0.05, "relaxation not converged"
    return final, energy


def distances(atoms, sites, box):
    d = atoms[:, None] - sites[None]
    d -= box * np.round(d / box)
    return np.sqrt(np.einsum('ijk,ijk->ij', d, d))


def ws_count(dist):
    occupancy = np.bincount(dist.argmin(1), minlength=dist.shape[1])
    return (int(np.maximum(occupancy - 1, 0).sum()),
            int((occupancy == 0).sum()))


def sphere_count(dist, radius):
    inside = dist < radius
    number = inside.sum(0)
    return (int((~inside.any(1)).sum()), int((number == 0).sum()),
            int(np.maximum(number - 1, 0).sum()))


def gap_cells(dist, radius):
    """Occupied WS cells in which every atom is farther than radius."""
    owner = dist.argmin(1)
    total = 0
    for site in np.unique(owner):
        total += bool(dist[owner == site, site].min() >= radius)
    return total


# Lattice constant of the truncated model
fit = minimize_scalar(lambda x: energy_gradient(fcc(4, x)[1], 4 * x)[0],
                      bounds=(0.352, 0.385), method='bounded',
                      options=dict(xatol=1e-8))
a = fit.x
assert 0.353 < a < 0.384
half_steps, sites = fcc(4, a)
box, n_sites = 4 * a, len(sites)
perfect_energy = energy_gradient(sites, box)[0]
r_c = 0.20 * a
nn = np.sort(distances(sites[:1], sites, box)[0])[1]
assert r_c < nn / 2

# Forces against finite differences
trial = sites + rng.normal(0, 0.005, sites.shape)
direction = rng.normal(size=sites.shape)
direction /= np.linalg.norm(direction)
h = 1e-5
numeric = (energy_gradient(trial + h * direction, box)[0]
           - energy_gradient(trial - h * direction, box)[0]) / (2 * h)
analytic = (energy_gradient(trial, box)[1] * direction).sum()
assert abs(numeric - analytic) < 1e-4 * max(1, abs(analytic))

# Counting identities in disordered crystals
saw_double = False
for _ in range(12):
    kept = rng.permutation(n_sites)[10:]
    atoms = np.vstack([sites[kept] + rng.normal(0, 0.12 * a, (len(kept), 3)),
                       rng.uniform(0, box, (15, 3))])
    dist = distances(atoms, sites, box)
    i_ws, v_ws = ws_count(dist)
    assert i_ws - v_ws == len(atoms) - n_sites
    for fraction in (0.1, 0.2, 0.3, 0.35):
        i_s, v_s, m = sphere_count(dist, fraction * a)
        k = gap_cells(dist, fraction * a)
        assert v_s == v_ws + k and i_s == i_ws + k - m
        saw_double |= m > 0
assert saw_double

# Space not covered by spheres, by random points
points = distances(rng.uniform(0, box, (6000, 3)), sites, box).min(1)
gaps = []
for radius in (r_c, nn / 2):
    formula = 1 - 16 * np.pi / 3 * (radius / a) ** 3
    sampled = np.mean(points > radius)
    assert abs(sampled - formula) < 0.03  # sampling error below 0.006
    gaps.append((formula, sampled))


# Reach of the WS cell from its site
def cell_reach(vector):
    unit = np.array(vector, float) / np.linalg.norm(vector)
    low, high = 0.0, 0.9 * a
    for _ in range(40):
        middle = (low + high) / 2
        row = distances(middle * unit[None], sites, box)[0]
        if row.argmin() == 0:
            low = middle
        else:
            high = middle
    return low


reach_001, reach_110 = cell_reach([0, 0, 1]), cell_reach([1, 1, 0])
assert abs(reach_001 - a / 2) < 1e-6 and abs(reach_110 - nn / 2) < 1e-6


# Ideal dumbbells, including cases where the 2 + 1 report must fail
def dumbbell(lattice, up, down):
    atoms = np.vstack([lattice, lattice[:1]])
    atoms[0, 2] += up * a
    atoms[-1, 2] -= down * a
    return atoms


ideal = {}
for up, down in ((0.15, 0.15), (0.15, 0.30), (0.30, 0.30), (0.55, 0.55)):
    dist = distances(dumbbell(sites, up, down), sites, box)
    ideal[up, down] = (sphere_count(dist, r_c)[:2], ws_count(dist))
assert ideal[0.15, 0.15] == ((0, 0), (1, 0))
assert ideal[0.15, 0.30] == ((1, 0), (1, 0))
assert ideal[0.30, 0.30] == ((2, 1), (1, 0))
assert ideal[0.55, 0.55] == ((2, 1), (2, 1))


# Relaxed dumbbell from a perturbed start
def relaxed_dumbbell(lattice, length):
    start = dumbbell(lattice, 0.30, 0.30)
    noise = rng.normal(0, 0.003, start.shape)
    final, energy = relax(start + noise - noise.mean(0), length)
    dist = distances(final, lattice, length)
    s_pair = np.array([dist[0, 0], dist[-1, 0]])
    others = np.arange(1, len(lattice))
    neighbour = dist[others, others].max()
    axis = final[0] - final[-1]
    axis -= length * np.round(axis / length)
    return dist, energy, s_pair, neighbour, axis


dist, e_dumbbell, s_pair, neighbour, axis = relaxed_dumbbell(sites, box)
separation = np.linalg.norm(axis)
assert abs(axis[2]) / separation > 0.99
assert neighbour < r_c < s_pair.min() and s_pair.max() < a / 2
relaxed_sphere, relaxed_ws = sphere_count(dist, r_c), ws_count(dist)
assert relaxed_sphere == (2, 1, 0) and relaxed_ws == (1, 0)
assert gap_cells(dist, r_c) == 1
for radius in np.linspace(neighbour, min(s_pair.min(), nn / 2), 12)[1:-1]:
    assert sphere_count(dist, radius) == (2, 1, 0)
scan = [(f, sphere_count(dist, f * a)) for f in
        (0.01, 0.02, 0.05, 0.10, 0.20, 0.25, 0.34)]

_, sites5 = fcc(5, a)
dist5, _, s_pair5, neighbour5, _ = relaxed_dumbbell(sites5, 5 * a)
assert sphere_count(dist5, r_c) == (2, 1, 0) and ws_count(dist5) == (1, 0)
assert abs(s_pair5.mean() - s_pair.mean()) < 0.005

# Genuine separated defects: one vacancy and two distant interstitials
extra = a * np.array([[2.48, 2, 2], [0.48, 2, 0]])
separate = np.vstack([sites[1:], extra])
dist_sep = distances(separate, sites, box)
separate_sphere, separate_ws = sphere_count(dist_sep, r_c), ws_count(dist_sep)
assert separate_sphere[:2] == separate_ws == (2, 1)
nearest_true = distances(extra, sites[:1], box).min()
assert nearest_true > 3 * s_pair.max()

# Formation energies at fixed volume
_, e_vacancy = relax(sites[1:] + rng.normal(0, 0.001, (n_sites - 1, 3)), box)
form_i = e_dumbbell - (n_sites + 1) / n_sites * perfect_energy
form_v = e_vacancy - (n_sites - 1) / n_sites * perfect_energy
assert form_i > 0 and form_v > 0

# Harmonic thermal motion from the force-constant matrix
phi = np.zeros((n_sites, 3, 3))
h = 1e-4
for alpha in range(3):
    shift = np.zeros_like(sites)
    shift[0, alpha] = h
    phi[:, :, alpha] = (energy_gradient(sites + shift, box)[1]
                        - energy_gradient(sites - shift, box)[1]) / (2 * h)
table = -np.ones((8, 8, 8), int)
wrapped = half_steps % 8
table[tuple(wrapped.T)] = np.arange(n_sites)
delta = (wrapped[None] - wrapped[:, None]) % 8
lookup = table[delta[..., 0], delta[..., 1], delta[..., 2]]
assert lookup.min() >= 0
hessian = phi[lookup].transpose(1, 2, 0, 3).reshape(3 * n_sites, -1)
assert np.abs(hessian - hessian.T).max() < 1e-3 * np.abs(hessian).max()
stiffness, modes = np.linalg.eigh((hessian + hessian.T) / 2)
assert stiffness[3] > 100 * np.abs(stiffness[:3]).max()
thermal = {}
for temperature in (300, 1200):
    kt = boltzmann * temperature / charge
    sigma = np.sqrt(kt * np.sum(1 / stiffness[3:]) / (3 * n_sites))
    thermal[temperature] = (sigma, chi2.sf((r_c / sigma) ** 2, 3))

# Sampled hot crystals: spheres invent pairs, WS does not
test_radius, snapshots, false_pairs, ws_false = 0.10 * a, 60, 0, 0
for _ in range(snapshots):
    amplitude = np.sqrt(kt / stiffness[3:]) * rng.normal(
        size=3 * n_sites - 3)
    hot = sites + (modes[:, 3:] @ amplitude).reshape(-1, 3)
    dist_hot = distances(hot, sites, box)
    i_hot, v_hot, _ = sphere_count(dist_hot, test_radius)
    assert i_hot == v_hot
    false_pairs += i_hot
    ws_false += sum(ws_count(dist_hot))
hot_sampled = false_pairs / (snapshots * n_sites)
hot_formula = chi2.sf((test_radius / thermal[1200][0]) ** 2, 3)
assert abs(hot_sampled / hot_formula - 1) < 0.12  # finite sampling
assert ws_false == 0

print(f"Sutton-Chen length parameter: {SC_LENGTH:.3f} nm")
print(f"Sutton-Chen energy parameter: {SC_ENERGY:.6f} eV")
print(f"Sutton-Chen c (exponents 9 and 6): {SC_C:.3f}")
print(f"taper starts / ends: {R_ON:.2f} / {R_CUT:.2f} nm")
print(f"equilibrium lattice constant a: {a:.4f} nm")
print(f"energy per atom, perfect crystal: {perfect_energy/n_sites:.3f} eV")
print(f"sites / atoms with dumbbell: {n_sites} / {n_sites + 1}")
print(f"capture radius r_c = 0.20 a: {r_c:.4f} nm")
print(f"half nearest-neighbour distance: {nn/2:.4f} nm")
print(f"WS cell reach along [001]: {reach_001:.4f} nm")
print(f"WS cell reach along [110]: {reach_110:.4f} nm")
for name, pair in zip(("r_c = 0.20 a", "touching spheres"), gaps):
    print(f"uncovered fraction, {name}: formula {pair[0]:.3f}, "
          f"sampled {pair[1]:.3f}")
print("ideal dumbbells: s1/a, s2/a, sphere (I,V), WS (I,V)")
for key, value in ideal.items():
    print(f"  {key[0]:.2f}, {key[1]:.2f}, {value[0]}, {value[1]}")
print(f"relaxed dumbbell s1, s2: {s_pair[0]:.4f}, {s_pair[1]:.4f} nm")
print(f"mean s / a: {s_pair.mean()/a:.3f}")
print(f"dumbbell atom separation: {separation:.4f} nm")
print(f"largest displacement of other atoms: {neighbour:.4f} nm")
print(f"relaxed sphere count (I,V,m): {relaxed_sphere}")
print(f"relaxed WS count (I,V): {relaxed_ws}")
print("relaxed dumbbell scan: r_c/a, sphere (I,V,m)")
for fraction, counts in scan:
    print(f"  {fraction:.2f}, {counts}")
print(f"500-site cell, mean s: {s_pair5.mean():.4f} nm")
print(f"500-site cell, largest other displacement: {neighbour5:.4f} nm")
print(f"separated defects, sphere (I,V): {separate_sphere[:2]}")
print(f"separated defects, WS (I,V): {separate_ws}")
print(f"separated defects, nearest I-V distance: {nearest_true:.3f} nm")
print(f"interstitial formation energy E_i: {form_i:.2f} eV")
print(f"vacancy formation energy E_v: {form_v:.2f} eV")
print(f"energy charged by sphere totals: {2*form_i + form_v:.2f} eV")
print(f"overcharge E_i + E_v: {form_i + form_v:.2f} eV")
for temperature, (sigma, probability) in thermal.items():
    print(f"{temperature} K: rms displacement per axis {sigma:.4f} nm, "
          f"false-pair chance per atom {probability:.1e}")
print(f"300 K, (mean s - r_c)/(perfect-crystal rms per axis): "
      f"{(s_pair.mean() - r_c)/thermal[300][0]:.1f}")
print(f"1200 K, r_c = 0.10 a, false pairs per atom: "
      f"formula {hot_formula:.3f}, sampled {hot_sampled:.3f}")
print(f"1200 K snapshots: {snapshots}, WS false defects: {ws_false}")
print("finished without a failed check")
```

Output:

```
Sutton-Chen length parameter: 0.361 nm
Sutton-Chen energy parameter: 0.012382 eV
Sutton-Chen c (exponents 9 and 6): 39.432
taper starts / ends: 0.58 / 0.70 nm
equilibrium lattice constant a: 0.3611 nm
energy per atom, perfect crystal: -3.429 eV
sites / atoms with dumbbell: 256 / 257
capture radius r_c = 0.20 a: 0.0722 nm
half nearest-neighbour distance: 0.1277 nm
WS cell reach along [001]: 0.1806 nm
WS cell reach along [110]: 0.1277 nm
uncovered fraction, r_c = 0.20 a: formula 0.866, sampled 0.874
uncovered fraction, touching spheres: formula 0.260, sampled 0.260
ideal dumbbells: s1/a, s2/a, sphere (I,V), WS (I,V)
  0.15, 0.15, (0, 0), (1, 0)
  0.15, 0.30, (1, 0), (1, 0)
  0.30, 0.30, (2, 1), (1, 0)
  0.55, 0.55, (2, 1), (2, 1)
relaxed dumbbell s1, s2: 0.1104, 0.1103 nm
mean s / a: 0.306
dumbbell atom separation: 0.2207 nm
largest displacement of other atoms: 0.0352 nm
relaxed sphere count (I,V,m): (2, 1, 0)
relaxed WS count (I,V): (1, 0)
relaxed dumbbell scan: r_c/a, sphere (I,V,m)
  0.01, (58, 57, 0)
  0.02, (38, 37, 0)
  0.05, (10, 9, 0)
  0.10, (2, 1, 0)
  0.20, (2, 1, 0)
  0.25, (2, 1, 0)
  0.34, (0, 0, 1)
500-site cell, mean s: 0.1105 nm
500-site cell, largest other displacement: 0.0356 nm
separated defects, sphere (I,V): (2, 1)
separated defects, WS (I,V): (2, 1)
separated defects, nearest I-V distance: 0.743 nm
interstitial formation energy E_i: 2.48 eV
vacancy formation energy E_v: 0.85 eV
energy charged by sphere totals: 5.81 eV
overcharge E_i + E_v: 3.33 eV
300 K: rms displacement per axis 0.0088 nm, false-pair chance per atom 1.6e-14
1200 K: rms displacement per axis 0.0176 nm, false-pair chance per atom 7.7e-04
300 K, (mean s - r_c)/(perfect-crystal rms per axis): 4.3
1200 K, r_c = 0.10 a, false pairs per atom: formula 0.240, sampled 0.240
1200 K snapshots: 60, WS false defects: 0
finished without a failed check
```
